# The relaxed MP2 density from the Z-vector equation, with CO dipoles: a numerical check

```python
# Result under test: for closed-shell MP2 in a static field F, with electronic
# one-electron operator h + F*z, the derivative of E_HF + E_MP2 at F = 0 is
# Tr[(P_HF + D2 + Dz) z]. P_HF is the Hartree-Fock density, D2 the
# occupied-occupied and virtual-virtual MP2 density, and Dz the
# occupied-virtual density from the Z-vector equation A zeta = -X.
# X is the orbital gradient of the MP2 Hylleraas functional and A the Jacobian
# of the virtual-occupied Fock block under orbital rotation.
# Atomic units; amplitudes are stored as t[i,a,j,b]. All electrons correlated.
# Carbon lies at negative z, oxygen at positive z: dipole > 0 means C(-)O(+).
from types import SimpleNamespace
import numpy as np
from scipy import constants, linalg
from pyscf import ao2mo, gto, mp, scf

BOHR = constants.physical_constants["Bohr radius"][0]
DEBYE_PER_AU = constants.e * BOHR / (1e-21 / constants.c)


def slope(function, step):
    """Fourth-order central first derivative at zero."""
    inner = function(step) - function(-step)
    outer = function(2 * step) - function(-2 * step)
    return (8 * inner - outer) / (12 * step)


def two_electron(eri, density):
    coulomb = np.einsum("pqrs,rs->pq", eri, density, optimize=True)
    exchange = np.einsum("prqs,rs->pq", eri, density, optimize=True)
    return coulomb - 0.5 * exchange


def transform(eri, c1, c2, c3, c4):
    return np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, c1, c2, c3, c4,
                     optimize=True)


def spin_adapt(t):
    return 2 * t - t.transpose(0, 3, 2, 1)


def mp2(eri, occ, vir, e_occ, e_vir):
    g = transform(eri, occ, vir, occ, vir)
    gap = e_occ[:, None] - e_vir[None, :]
    t = g / (gap[:, :, None, None] + gap[None, None, :, :])
    return np.sum(spin_adapt(t) * g), t, g


def density_blocks(t):
    u = spin_adapt(t)
    d_occ = -2 * np.einsum("iakb,jakb->ij", u, t, optimize=True)
    d_vir = 2 * np.einsum("iajc,ibjc->ab", u, t, optimize=True)
    return d_occ, d_vir


def hylleraas(h, eri, occ, vir, t):
    fock = h + two_electron(eri, 2 * occ @ occ.T)
    g = transform(eri, occ, vir, occ, vir)
    d_occ, d_vir = density_blocks(t)
    return (2 * np.sum(spin_adapt(t) * g)
            + np.sum(d_occ * (occ.T @ fock @ occ))
            + np.sum(d_vir * (vir.T @ fock @ vir)))


def run_scf(mol, packed_eri, h, guess=None):
    mf = scf.RHF(mol)
    mf._eri = packed_eri
    mf.get_hcore = lambda *args: h
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-9
    mf.max_cycle = 100
    mf.kernel(dm0=guess)
    return mf


def field_data(case, operator, strength):
    """HF energy, MP2 correlation energy and HF density in a real field."""
    mf = run_scf(case.mol, case.packed, case.h + strength * operator, case.p_hf)
    n = case.n_occ
    c, e = mf.mo_coeff, mf.mo_energy
    e2 = mp2(case.eri, c[:, :n], c[:, n:], e[:n], e[n:])[0]
    density = 2 * c[:, :n] @ c[:, :n].T
    return np.concatenate(([mf.e_tot, e2], density.ravel()))


def solve_case(bond_angstrom, basis):
    half = 0.5 * bond_angstrom * constants.angstrom / BOHR
    mol = gto.M(atom=[["C", (0, 0, -half)], ["O", (0, 0, half)]],
                unit="Bohr", basis=basis, verbose=0)
    packed = mol.intor("int2e", aosym="s8")
    eri = ao2mo.restore(1, packed, mol.nao)
    h = scf.hf.get_hcore(mol)
    mf = run_scf(mol, packed, h)
    n = mol.nelectron // 2
    occ, vir = mf.mo_coeff[:, :n], mf.mo_coeff[:, n:]
    e_occ, e_vir = mf.mo_energy[:n], mf.mo_energy[n:]
    p_hf = 2 * occ @ occ.T
    fock = h + two_electron(eri, p_hf)
    assert np.max(np.abs(vir.T @ fock @ occ)) < 1e-7

    e2, t, g = mp2(eri, occ, vir, e_occ, e_vir)
    u = spin_adapt(t)
    d_occ, d_vir = density_blocks(t)
    ao_occ, ao_vir = occ @ d_occ @ occ.T, vir @ d_vir @ vir.T

    # Orbital gradient X[virtual, occupied]
    vvov = transform(eri, vir, vir, occ, vir)
    ooov = transform(eri, occ, occ, occ, vir)
    x = 4 * np.einsum("kajb,cajb->ck", u, vvov, optimize=True)
    x -= 4 * np.einsum("icjb,ikjb->ck", u, ooov, optimize=True)
    x += 4 * vir.T @ two_electron(eri, ao_occ + ao_vir) @ occ

    # Fock Jacobian A[(virtual, occupied), (virtual, occupied)]
    vvoo = transform(eri, vir, vir, occ, occ)
    a = (4 * g.transpose(1, 0, 3, 2) - vvoo.transpose(0, 2, 1, 3)
         - g.transpose(1, 2, 3, 0)).reshape(x.size, x.size)
    a = a + np.diag((e_vir[:, None] - e_occ[None, :]).ravel())
    zeta = np.linalg.solve(a, -x.ravel()).reshape(x.shape)
    ao_mix = 0.5 * (vir @ zeta @ occ.T + occ @ zeta.T @ vir.T)

    z = mol.intor("int1e_r")[2]
    nuclear = np.dot(mol.atom_charges(), mol.atom_coords()[:, 2])
    case = SimpleNamespace(
        mol=mol, packed=packed, eri=eri, h=h, mf=mf, n_occ=n, occ=occ, vir=vir,
        e_occ=e_occ, e_vir=e_vir, p_hf=p_hf, e2=e2, t=t, d_occ=d_occ,
        d_vir=d_vir, x=x, a=a, zeta=zeta, z=z, nuclear=nuclear,
        p_unrelaxed=p_hf + ao_occ + ao_vir,
        p_relaxed=p_hf + ao_occ + ao_vir + ao_mix)
    case.part_occ = -np.sum(ao_occ * z)
    case.part_vir = -np.sum(ao_vir * z)
    case.part_mix = -np.sum(ao_mix * z)
    case.mu_hf = nuclear - np.sum(p_hf * z)
    case.mu_unrelaxed = nuclear - np.sum(case.p_unrelaxed * z)
    case.mu_relaxed = nuclear - np.sum(case.p_relaxed * z)

    # Final result against energies of separately converged SCF runs in a field
    case.derivative = slope(lambda f: field_data(case, z, f), 0.001)
    case.mu_field_hf = nuclear - case.derivative[0]
    case.mu_field = nuclear - case.derivative[0] - case.derivative[1]
    assert abs(case.mu_field_hf - case.mu_hf) < 2e-6
    assert abs(case.mu_field - case.mu_relaxed) < 2e-6
    assert abs(case.mu_field - case.mu_unrelaxed) > 1e-3
    return case


main = solve_case(1.13, "aug-cc-pvdz")
m = main
overlap = m.mol.intor("int1e_ovlp")
rng = np.random.default_rng(7)

# Independent implementation of the MP2 energy and the unrelaxed density
reference = mp.MP2(m.mf)
reference.kernel()
own_mo_density = linalg.block_diag(2 * np.eye(m.n_occ) + m.d_occ, m.d_vir)
assert abs(reference.e_corr - m.e2) < 1e-8
assert np.max(np.abs(reference.make_rdm1() - own_mo_density)) < 1e-7

# Hylleraas functional: value, stationarity in t, invariance within blocks
dt = rng.normal(size=m.t.shape)
dt = dt + dt.transpose(2, 3, 0, 1)
dt /= np.linalg.norm(dt)
assert abs(hylleraas(m.h, m.eri, m.occ, m.vir, m.t) - m.e2) < 1e-8
t_slope = slope(lambda s: hylleraas(m.h, m.eri, m.occ, m.vir, m.t + s * dt),
                0.01)
assert abs(t_slope) < 1e-7
q_occ = np.linalg.qr(rng.normal(size=m.d_occ.shape))[0]
q_vir = np.linalg.qr(rng.normal(size=m.d_vir.shape))[0]
t_turned = transform(m.t, q_occ, q_vir, q_occ, q_vir)
turned = hylleraas(m.h, m.eri, m.occ @ q_occ, m.vir @ q_vir, t_turned)
assert abs(turned - m.e2) < 1e-8

# Orbital derivatives from actual rotations of the orbitals
kappa = rng.normal(size=m.x.shape)
kappa /= np.linalg.norm(kappa)
n_mo = m.mf.mo_coeff.shape[1]
generator = np.zeros((n_mo, n_mo))
generator[m.n_occ:, :m.n_occ] = kappa
generator[:m.n_occ, m.n_occ:] = -kappa.T


def rotated(s):
    c = m.mf.mo_coeff @ linalg.expm(s * generator)
    return c[:, :m.n_occ], c[:, m.n_occ:]


def rotated_fock_block(s):
    o, v = rotated(s)
    return v.T @ (m.h + two_electron(m.eri, 2 * o @ o.T)) @ o


def rotated_hf_energy(s):
    o = rotated(s)[0]
    p = 2 * o @ o.T
    return np.sum(p * (m.h + 0.5 * two_electron(m.eri, p)))


x_numeric = slope(lambda s: hylleraas(m.h, m.eri, *rotated(s), m.t), 0.003)
x_formula = np.sum(m.x * kappa)
assert abs(x_numeric - x_formula) < 1e-6
a_numeric = slope(rotated_fock_block, 0.003)
a_formula = (m.a @ kappa.ravel()).reshape(kappa.shape)
assert np.max(np.abs(a_numeric - a_formula)) < 1e-6
assert abs(slope(rotated_hf_energy, 0.003)) < 1e-6
assert np.max(np.abs(m.a - m.a.T)) < 1e-9
lowest_a = np.linalg.eigvalsh(m.a)[0]
assert lowest_a > 0

# Orbital response to the field, taken from the finite-field SCF densities
dp = m.derivative[2:].reshape(m.p_hf.shape)
response_numeric = 0.5 * m.vir.T @ overlap @ dp @ overlap @ m.occ
z_block = m.vir.T @ m.z @ m.occ
response_formula = np.linalg.solve(m.a, -z_block.ravel()).reshape(m.x.shape)
assert np.max(np.abs(response_numeric - response_formula)) < 1e-5
relax_from_response = -np.sum(m.x * response_numeric)
assert abs(relax_from_response - m.part_mix) < 1e-5


# Unrelaxed trace: field added after the SCF, orbitals mixed only within blocks
def frozen_orbital_e2(f):
    eo, ro = np.linalg.eigh(np.diag(m.e_occ) + f * m.occ.T @ m.z @ m.occ)
    ev, rv = np.linalg.eigh(np.diag(m.e_vir) + f * m.vir.T @ m.z @ m.vir)
    return mp2(m.eri, m.occ @ ro, m.vir @ rv, eo, ev)[0]


frozen_correction = -slope(frozen_orbital_e2, 0.001)
assert abs(frozen_correction - m.part_occ - m.part_vir) < 1e-6

# The same relaxed density for a different one-electron perturbation, z squared
zz = m.mol.intor("int1e_rr")[8]
zz_slope = slope(lambda f: field_data(m, zz, f)[:2], 0.0005).sum()
zz_relaxed = np.sum(m.p_relaxed * zz)
zz_unrelaxed = np.sum(m.p_unrelaxed * zz)
assert abs(zz_slope - zz_relaxed) < 2e-5

# Electron count and promoted electrons
electrons = np.sum(m.p_relaxed * overlap)
promoted = np.trace(m.d_vir)
assert abs(electrons - m.mol.nelectron) < 1e-8
assert abs(np.trace(m.d_occ) + promoted) < 1e-9

# Dipole of Dz sorted by the symmetry of the occupied orbital; this splits Dz
# and is not a unique division of the relaxation dipole
labels = m.mol.ao_labels()
pi_rows = [k for k, s in enumerate(labels) if "px" in s or "py" in s]
is_pi = np.max(np.abs(m.occ[pi_rows]), axis=0) > 1e-3
assert is_pi.sum() == 2
by_occupied = -np.sum(m.zeta * z_block, axis=0)
relax_pi = by_occupied[is_pi].sum()
relax_sigma = by_occupied[~is_pi].sum()

others = [("1.08 A, aug-cc-pVDZ", solve_case(1.08, "aug-cc-pvdz")),
          ("1.18 A, aug-cc-pVDZ", solve_case(1.18, "aug-cc-pvdz")),
          ("1.13 A, cc-pVDZ", solve_case(1.13, "cc-pvdz"))]


def polarity(mu):
    return "C(-)O(+)" if mu > 0 else "C(+)O(-)"


bond = np.linalg.norm(np.diff(m.mol.atom_coords(), axis=0))
print("CO, all-electron MP2/aug-cc-pVDZ; dipoles along z, C to O")
print(f"bond length: {bond * BOHR / constants.angstrom:.2f} angstrom")
print(f"basis functions: {m.mol.nao}; occupied: {m.n_occ}; "
      f"virtual: {m.vir.shape[1]}")
print(f"Z-vector unknowns: {m.x.size}")
print(f"HF energy: {m.mf.e_tot:.6f} hartree")
print(f"MP2 correlation energy: {m.e2:.6f} hartree")
print(f"lowest eigenvalue of A: {lowest_a:.4f} hartree")
print(f"electrons promoted, Tr D_vv: {promoted:.4f}")
print(f"electrons in relaxed density: {electrons:.6f}")
for name, mu in [("HF", m.mu_hf), ("unrelaxed MP2", m.mu_unrelaxed),
                 ("relaxed MP2", m.mu_relaxed)]:
    print(f"{name} dipole: {mu:+.6f} e a0 = {mu * DEBYE_PER_AU:+.4f} D, "
          f"{polarity(mu)}")
print(f"finite-field HF dipole: {m.mu_field_hf:+.6f} e a0")
print(f"finite-field MP2 dipole: {m.mu_field:+.6f} e a0")
print(f"relaxed minus finite-field: {m.mu_relaxed - m.mu_field:.1e} e a0")
print("field steps for dipole: 0.001 and 0.002 a.u., both signs")
print(f"occupied-block correction: {m.part_occ:+.6f} e a0")
print(f"virtual-block correction: {m.part_vir:+.6f} e a0")
print(f"sum of both blocks: {m.part_occ + m.part_vir:+.6f} e a0")
print(f"same from frozen-orbital energies: {frozen_correction:+.6f} e a0")
print(f"Z-vector correction: {m.part_mix:+.6f} e a0")
print(f"same from SCF field response: {relax_from_response:+.6f} e a0")
print(f"Z-vector part, sigma occupied: {relax_sigma:+.6f} e a0")
print(f"Z-vector part, pi occupied: {relax_pi:+.6f} e a0")
print(f"total correlation correction: {m.mu_relaxed - m.mu_hf:+.6f} e a0")
print(f"X along a random rotation, formula: {x_formula:+.6f} hartree")
print(f"X along it, numerical: {x_numeric:+.6f} hartree")
print("electronic z^2 about the bond midpoint:")
print(f"  relaxed trace: {zz_relaxed:.5f} a0^2")
print(f"  unrelaxed trace: {zz_unrelaxed:.5f} a0^2")
print(f"  energy derivative: {zz_slope:.5f} a0^2")
print("other cases: HF, unrelaxed, relaxed, finite-field (e a0)")
for name, c in others:
    print(f"  {name}: {c.mu_hf:+.5f}, {c.mu_unrelaxed:+.5f}, "
          f"{c.mu_relaxed:+.5f}, {c.mu_field:+.5f}")
print(f"conversion: 1 e a0 = {DEBYE_PER_AU:.6f} D")
print("finished without a failed check")
```

Output:

```
CO, all-electron MP2/aug-cc-pVDZ; dipoles along z, C to O
bond length: 1.13 angstrom
basis functions: 46; occupied: 7; virtual: 39
Z-vector unknowns: 273
HF energy: -112.754536 hartree
MP2 correlation energy: -0.304349 hartree
lowest eigenvalue of A: 0.3056 hartree
electrons promoted, Tr D_vv: 0.1968
electrons in relaxed density: 14.000000
HF dipole: -0.105461 e a0 = -0.2681 D, C(+)O(-)
unrelaxed MP2 dipole: -0.051170 e a0 = -0.1301 D, C(+)O(-)
relaxed MP2 dipole: +0.114961 e a0 = +0.2922 D, C(-)O(+)
finite-field HF dipole: -0.105461 e a0
finite-field MP2 dipole: +0.114961 e a0
relaxed minus finite-field: -1.3e-09 e a0
field steps for dipole: 0.001 and 0.002 a.u., both signs
occupied-block correction: +0.046996 e a0
virtual-block correction: +0.007295 e a0
sum of both blocks: +0.054291 e a0
same from frozen-orbital energies: +0.054291 e a0
Z-vector correction: +0.166131 e a0
same from SCF field response: +0.166131 e a0
Z-vector part, sigma occupied: -0.062024 e a0
Z-vector part, pi occupied: +0.228155 e a0
total correlation correction: +0.220422 e a0
X along a random rotation, formula: +0.002197 hartree
X along it, numerical: +0.002197 hartree
electronic z^2 about the bond midpoint:
  relaxed trace: 25.26088 a0^2
  unrelaxed trace: 25.24057 a0^2
  energy derivative: 25.26088 a0^2
other cases: HF, unrelaxed, relaxed, finite-field (e a0)
  1.08 A, aug-cc-pVDZ: -0.01060, +0.03228, +0.16421, +0.16421
  1.18 A, aug-cc-pVDZ: -0.20366, -0.13587, +0.06883, +0.06883
  1.13 A, cc-pVDZ: -0.09537, -0.03783, +0.14822, +0.14822
conversion: 1 e a0 = 2.541746 D
finished without a failed check
```
